# Interface-Charge Scattering of Inversion Electrons in a Silicon-Carbide Channel: verification in Python

```python
"""Mobility of inversion electrons limited by charges at or near an oxide interface.

Result under test (Hartree atomic units):
  U(q) = 2 pi P exp(-q d) / (kbar q + 2 pi F Pi)
  1/tau = (N m/pi) int_0^pi U(2k sin(th/2))^2 (1-cos th) dth
Semiconductor (permittivity ks) at z>0, oxide (kox) at z<0, kbar their mean.
N: areal density of charges, d: their depth in the oxide, m: in-plane mass,
P, F: form factors of the subband density, Pi: static polarizability.
The subband density is (b^3/2) z^2 exp(-b z).
"""
from functools import lru_cache
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, jv, yv, jvp, yvp

pi = np.pi
a0 = sc.physical_constants['Bohr radius'][0]
hartree_J = sc.physical_constants['Hartree energy'][0]
nm = 1e-9 / a0                      # one nanometre in bohr
Eh = hartree_J / sc.e               # one hartree in eV
kB = sc.k / hartree_J               # hartree per kelvin
per_cm2 = (a0 * 100) ** 2           # one cm^-2 in bohr^-2
mob_unit = sc.e * a0**2 / sc.hbar * 1e4      # atomic mobility in cm2/Vs
field_unit = Eh / (a0 * 100) / 1e6           # atomic field in MV/cm
time_fs = sc.hbar / hartree_J * 1e15

# Rough typical parameters of a 4H-SiC (0001) channel under SiO2
ks, kox = 9.7, 3.9
m1, m2, mz = 0.58, 0.31, 0.33
gs, gv = 2, 3
Ns, Ndep, N = 3e12 * per_cm2, 2e12 * per_cm2, 3e12 * per_cm2
T0, T_hot = 300.0, 450.0
tox = 50 * nm
md = np.sqrt(m1 * m2)
D0 = gs * gv * md / (2 * pi)
b = (48 * pi * mz / ks * (Ndep + 11 * Ns / 32)) ** (1 / 3)


def gauss(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2


def chemical_potential(T):
    return kB * T * np.log(np.expm1(Ns / (D0 * kB * T)))


t_nodes, t_weights = gauss(64, 0, 1)


def polarizability(q, T):
    energy = np.asarray(q)[..., None] ** 2 * (1 - t_nodes**2) / (8 * md)
    return D0 * (expit((chemical_potential(T) - energy) / (kB * T)) @ t_weights)


@lru_cache(None)
def pi_table(T):
    q = np.linspace(0, 1, 4001)
    return q, polarizability(q, T)


def pi_of_q(q, T):
    return np.interp(q, *pi_table(T))


def P_var(q):
    return (b / (b + q)) ** 3


def Fb_var(q):
    return b * (8 * b**2 + 9 * b * q + 3 * q**2) / (8 * (b + q) ** 3)


def one(q):
    return 1.0 + 0 * q


VAR, SHEET = (P_var, Fb_var), (one, one)


def form_F(q, shape=VAR, k_ox=kox):
    P, Fb = shape
    return (ks + k_ox) / (2 * ks) * Fb(q) + (ks - k_ox) / (2 * ks) * P(q) ** 2


def coupling(q, Pi, depth=0.0, shape=VAR, k_ox=kox):
    denom = (ks + k_ox) / 2 * q + 2 * pi * form_F(q, shape, k_ox) * Pi
    return 2 * pi * shape[0](q) * np.exp(-q * depth) / denom


def charges(T, screen=True, density=N, **kw):
    return lambda q: density * coupling(q, screen * pi_of_q(q, T), **kw) ** 2


th_nodes, th_weights = gauss(64, 0, pi)


def born_rate(E, spectrum):
    k = np.sqrt(2 * md * np.asarray(E))
    q = 2 * k[..., None] * np.sin(th_nodes / 2)
    return md / pi * ((spectrum(q) * (1 - np.cos(th_nodes))) @ th_weights)


def energy_rule(T):
    """Energies and weights including -df/dE."""
    E, w = gauss(32, 0, 20 * kB * T)
    f = expit((chemical_potential(T) - E) / (kB * T))
    return E, w * f * (1 - f) / (kB * T)


def mobility_from_rates(rates, T):
    E, w = energy_rule(T)
    return np.sum(w * E / rates) / np.sum(w * E) / md * mob_unit


def mobility(spectrum, T=T0):
    return mobility_from_rates(born_rate(energy_rule(T)[0], spectrum), T)


# ---- Layered Poisson equation by finite volumes; interface on the middle node
def layered_solve(q, source, h):
    n = len(source)
    mid = n // 2
    face = np.where(np.arange(n + 1) <= mid, kox, ks)
    left, right = face[:-1], face[1:]
    band = np.zeros((3, n))
    band[0, 1:] = -right[:-1] / h
    band[1] = (left + right) * (1 / h + q**2 * h / 2)
    band[2, :-1] = -left[1:] / h
    return solve_banded((1, 1), band, 4 * pi * source)


h, M = 0.005, 2800
z = h * np.arange(-M, M + 1)
inside = (z >= 0) & (z < 6)
kbar = (ks + kox) / 2
mismatch = (ks - kox) / (ks + kox)
for z0 in (-0.7, 0.5):
    src = np.zeros(2 * M + 1)
    src[M + round(z0 / h)] = 1
    phi = layered_solve(1.0, src, h)[inside]
    zi = z[inside]
    if z0 < 0:
        ref = 2 * pi / kbar * np.exp(-(zi - z0))
    else:
        ref = 2 * pi / ks * (np.exp(-abs(zi - z0)) + mismatch * np.exp(-zi - z0))
    assert np.max(abs(phi - ref)) < 1e-4 * ref.max()

# ---- Form factors by quadrature of their definitions
def profile(x):
    return b**3 / 2 * x**2 * np.exp(-b * x)


for q in (0.3 * b, 1.2 * b):
    val = quad(lambda x: profile(x) * np.exp(-q * x), 0, 50 / b)[0]
    assert abs(val / P_var(q) - 1) < 1e-6
    val = 2 * dblquad(lambda y, x: profile(x) * profile(y) * np.exp(-q * (x - y)),
                      0, 45 / b, 0, lambda x: x)[0]
    assert abs(val / Fb_var(q) - 1) < 1e-5
assert abs(quad(lambda x: profile(x)**2, 0, 50 / b)[0] / (3 * b / 16) - 1) < 1e-6

# ---- Polarizability from the momentum sum that defines it
k_th = np.sqrt(2 * md * kB * T0)
kg = (np.arange(400) + 0.5 - 200) * 0.04 * k_th
KX, KY = np.meshgrid(kg, kg, indexing='ij')


def occupation(kx, ky):
    return expit((chemical_potential(T0) - (kx**2 + ky**2) / (2 * md)) / (kB * T0))


for q in (0.5 * k_th, 2.5 * k_th):
    diff = occupation(KX - q / 2, KY) - occupation(KX + q / 2, KY)
    direct = gs * gv * np.sum(diff / (KX * q / md)) * (0.04 * k_th)**2 / (4 * pi**2)
    assert abs(direct / polarizability(q, T0) - 1) < 1e-5
assert abs(polarizability(0.0, T0) / D0 - (1 - np.exp(-Ns / (D0 * kB * T0)))) < 1e-10

# ---- Whole screened potential from a self-consistent Poisson iteration
q = 1.0 / nm
h, M = 0.01 / q, 1600
z = h * np.arange(-M, M + 1)
dens = np.where(z > 0, profile(np.maximum(z, 0)), 0)
src = np.zeros(2 * M + 1)
src[M - 100] = 1
average = 0.0
for _ in range(100):
    u = layered_solve(q, src - pi_of_q(q, T0) * average * dens * h, h)
    average += 0.3 * (np.sum(u * dens) * h - average)
assert abs(average / coupling(q, pi_of_q(q, T0), depth=100 * h) - 1) < 1e-3

# ---- Thin unscreened sheet: closed rate
E_test = np.array([0.5, 2.0]) * kB * T0
thin = born_rate(E_test, charges(T0, screen=False, shape=SHEET))
assert np.allclose(thin, pi**2 * N / (kbar**2 * E_test), rtol=1e-8)


# ---- Phase shifts from the momentum-space integral equation
def phase_shifts(k, U, mass, strengths, lmax=14, n=48, nth=64):
    x, w = np.polynomial.legendre.leggauss(n)   # even n: nodes straddle the pole
    angle = pi * (1 + x) / 4
    p = k * np.tan(angle)
    c = w * k * pi / 4 / np.cos(angle)**2 * p * mass / (pi * (k**2 - p**2))
    pts = np.append(p, k)
    th = (np.arange(nth) + 0.5) * pi / nth
    q2 = (pts[:, None, None]**2 + pts[None, :, None]**2
          - 2 * pts[:, None, None] * pts[None, :, None] * np.cos(th))
    partial = U(np.sqrt(np.maximum(q2, 0))) @ np.cos(np.outer(th, np.arange(lmax + 1)))
    V = np.moveaxis(partial / nth, 2, 0)
    out = []
    for s in strengths:
        v = s * V
        K = np.linalg.solve(np.eye(n) - v[:, :n, :n] * c, v[:, :n, n:])[..., 0]
        on_shell = v[:, n, n] + np.sum(v[:, n, :n] * c * K, axis=1)
        out.append(np.arctan(-mass * on_shell / 2))
    return np.array(out)


# Solver against the radial Schroedinger equation, Gaussian potential
k_g, U_g, r_end = 0.9, 0.8, 9.0
deltas = phase_shifts(k_g, lambda q: 2 * pi * U_g * np.exp(-q**2 / 2), 1.0, [1, -1])
for row, sign in enumerate((1, -1)):
    for l in (0, 1):
        def radial(r, y):
            pot = 2 * sign * U_g * np.exp(-r**2 / 2)
            return [y[1], -y[1] / r - (k_g**2 - l**2 / r**2 - pot) * y[0]]
        r0 = 1e-3
        sol = solve_ivp(radial, (r0, r_end), [r0**l, float(l)], rtol=1e-9, atol=1e-12)
        L, x = sol.y[1, -1] / sol.y[0, -1], k_g * r_end
        ref = np.arctan((k_g * jvp(l, x) - L * jv(l, x))
                        / (k_g * yvp(l, x) - L * yv(l, x)))
        assert abs(np.sin(ref - deltas[row, l])) < 2e-3

# Weak coupling must return the Born rate; then full strength, both signs
weak = 1e-3
E_nodes, _ = energy_rule(T0)
rates = []
for E in E_nodes:
    d = phase_shifts(np.sqrt(2 * md * E), lambda q: coupling(q, pi_of_q(q, T0)),
                     md, [weak, 1, -1])
    rates.append(4 * N / md * np.sum(np.sin(d[:, :-1] - d[:, 1:])**2, axis=1))
rates = np.array(rates).T
born = born_rate(E_nodes, charges(T0))
mu_full = mobility(charges(T0))
assert np.max(abs(rates[0] / weak**2 / born - 1)[E_nodes < 8 * kB * T0]) < 0.01
assert abs(mobility_from_rates(rates[0] / weak**2, T0) / mu_full - 1) < 0.01
mu_repulsive = mobility_from_rates(rates[1], T0)
mu_attractive = mobility_from_rates(rates[2], T0)


# ---- Boltzmann equation on the energy contour, elliptical valleys allowed
def ring_mobility(ma, mb, T, nphi=48):
    phi = (np.arange(nphi) + 0.5) * 2 * pi / nphi
    mm = np.sqrt(ma * mb)
    total = 0.0
    E_list, weights = energy_rule(T)
    for E, w in zip(E_list, weights):
        kx, ky = np.sqrt(2 * ma * E) * np.cos(phi), np.sqrt(2 * mb * E) * np.sin(phi)
        qx, qy = kx[:, None] - kx, ky[:, None] - ky
        Pi = 0
        for turn in (0, 2 * pi / 3, -2 * pi / 3):
            qa = qx * np.cos(turn) + qy * np.sin(turn)
            qb = -qx * np.sin(turn) + qy * np.cos(turn)
            Pi = Pi + pi_of_q(np.sqrt(mm * (qa**2 / ma + qb**2 / mb)), T) / 3
        W = N * mm / nphi * coupling(np.hypot(qx, qy), Pi)**2
        A = np.diag(W.sum(axis=1)) - W
        v = np.column_stack([kx / ma, ky / mb])
        G = np.linalg.solve(A + W.mean(), v)
        total += w * np.mean(np.sum(v * G, axis=1)) / 2
    return D0 * total / Ns * mob_unit


assert abs(ring_mobility(md, md, T0) / mu_full - 1) < 3e-3
mu_aniso = ring_mobility(m1, m2, T0)

# ---- Self-consistent Hartree subbands; variational b against minimization
hz = 1.0
zg = hz * np.arange(1, 701)


def hartree(density):
    below = np.cumsum(density) * hz
    return 4 * pi * Ns / ks * (np.cumsum(zg * density) * hz + zg * (below[-1] - below))


def energy_per_electron(beta):
    wave = np.sqrt(beta**3 / 2) * zg * np.exp(-beta * zg / 2)
    kinetic = np.sum(np.diff(np.append(0, wave))**2) / hz / (2 * mz)
    potential = 4 * pi * Ndep / ks * zg + hartree(wave**2) / 2
    return kinetic + np.sum(potential * wave**2) * hz


best = minimize_scalar(energy_per_electron, bounds=(0.4 * b, 2.5 * b),
                       method='bounded', options={'xatol': 1e-7})
assert abs(best.x / b - 1) < 5e-3


def subbands(image):
    density = b**3 / 2 * zg**2 * np.exp(-b * zg)
    for _ in range(80):
        V = 4 * pi * Ndep / ks * zg + hartree(density)
        force = np.sum(np.gradient(V, hz) * density) * hz
        V = V + image * mismatch / (4 * ks * zg)
        levels, vec = eigh_tridiagonal(1 / (mz * hz**2) + V,
                                       np.full(len(zg) - 1, -0.5 / (mz * hz**2)),
                                       select='i', select_range=(0, 7))
        new = vec[:, 0]**2 / hz
        change = np.max(abs(new - density)) / new.max()
        density = density + 0.5 * (new - density)
    assert change < 1e-6
    return density, levels, force


def numeric_shape(density):
    q = 0.32 * np.linspace(0, 1, 40)**1.5
    distance = abs(zg[:, None] - zg)
    P = [np.sum(density * np.exp(-x * zg)) * hz for x in q]
    Fb = [density @ np.exp(-x * distance) @ density * hz**2 for x in q]
    return CubicSpline(q, P), CubicSpline(q, Fb)


def ground_fraction(levels, T):
    kT = kB * T

    def filling(mu):
        return D0 * kT * np.logaddexp(0, (mu - levels) / kT)
    mu = brentq(lambda m: filling(m).sum() - Ns, levels[0] - 30 * kT, levels[0] + 30 * kT)
    return filling(mu)[0] / Ns


dens_h, levels, force = subbands(0)
dens_i, levels_i, _ = subbands(1)
F_eff = 4 * pi * (Ndep + Ns / 2) / ks
assert abs(force / F_eff - 1) < 0.01
mu_hartree = mobility(charges(T0, shape=numeric_shape(dens_h)))
mu_image = mobility(charges(T0, shape=numeric_shape(dens_i)))

# ---- Ingredients, depth, stress, and other scattering
mu_thin_bare = mobility(charges(T0, screen=False, shape=SHEET))
mu_thick_bare = mobility(charges(T0, screen=False))
mu_thin_screened = mobility(charges(T0, shape=SHEET))
mu_no_mismatch = mobility(charges(T0, k_ox=ks))
mu_depth = [mobility(charges(T0, depth=d * nm)) for d in (1, 2)]
assert mu_thick_bare > mu_thin_bare and mu_thin_screened > mu_thin_bare
assert mu_full > max(mu_thick_bare, mu_thin_screened)
assert mu_full < mu_depth[0] < mu_depth[1]

dN = 2e11 * per_cm2
base = charges(T0)
stress = []
for d in (0, 2 * nm):
    extra = charges(T0, density=dN, depth=d)
    shift = 4 * pi * dN * (tox - d) / kox * Eh
    stress.append((shift, mobility(lambda q: base(q) + extra(q))))

rough_h, rough_L = 0.3 * nm, 2.0 * nm           # rough height and correlation length
deform_eV, elastic_GPa = 12.0, 600.0            # rough phonon parameters


def roughness(q):
    inv_eps = kbar * q / (kbar * q + 2 * pi * form_F(q) * pi_of_q(q, T0))
    return pi * (F_eff * rough_h * rough_L * inv_eps)**2 * np.exp(-(q * rough_L)**2 / 4)


def acoustic(q):
    elastic = elastic_GPa * 1e9 * a0**3 / hartree_J
    return (deform_eV / Eh)**2 * kB * T0 / elastic * 3 * b / 16 + 0 * q


mu_rough, mu_ac = mobility(roughness), mobility(acoustic)
mu_all = mobility(lambda q: base(q) + roughness(q) + acoustic(q))

F_ox = 4 * pi * (Ns + Ndep + N) / kox
barrier_eV, m_ox = 2.7, 0.42                    # rough tunnelling parameters
tunnel = 4 * np.sqrt(2 * m_ox) * (barrier_eV / Eh)**1.5 / (3 * F_ox)

q90 = np.sqrt(2) * k_th
Pi90 = float(pi_of_q(q90, T0))
eps90 = 1 + 2 * pi * form_F(q90) * Pi90 / (kbar * q90)
tau_th = 1 / born_rate(np.array([kB * T0]), base)[0]


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print(f"permittivities SiC, SiO2, mean: {ks}, {kox}, {kbar:.2f}")
print(f"masses in-plane 1, 2, normal: {m1}, {m2}, {mz} m_e; valleys {gv}, spins {gs}")
show("in-plane density-of-states mass", md, "m_e")
print(f"Ns, Ndep, N: {Ns/per_cm2:.2e}, {Ndep/per_cm2:.2e}, {N/per_cm2:.2e} cm^-2")
print(f"temperature {T0:.0f} K, kT {kB*T0*Eh*1e3:.2f} meV, oxide {tox/nm:.0f} nm")
show("b", b * nm, "1/nm")
show("mean electron distance 3/b", 3 / b / nm, "nm")
show("Ns/D0 (degeneracy energy)", Ns / D0 * Eh * 1e3, "meV")
show("Pi(0)/D0 at 300 K", float(polarizability(0.0, T0)) / D0)
show("zero-T sheet screening wavenumber 2 pi D0/kbar", 2 * pi * D0 / kbar * nm, "1/nm")
show("300 K sheet screening wavenumber",
     2 * pi * float(polarizability(0.0, T0)) / kbar * nm, "1/nm")
show("k at E=kT", k_th * nm, "1/nm")
show("q for 90-degree scattering at E=kT", q90 * nm, "1/nm")
print(f"there P, Fb, F: {P_var(q90):.4f}, {Fb_var(q90):.4f}, {form_F(q90):.4f}")
print(f"there Pi/D0, dielectric function: {Pi90/D0:.4f}, {eps90:.4f}")
print(f"there U bare, screened: {coupling(q90, 0)*Eh/nm**2:.4f}, "
      f"{coupling(q90, Pi90)*Eh/nm**2:.4f} eV nm2")
show("scattering time at E=kT", tau_th * time_fs, "fs")
show("k times mean free path at E=kT", 2 * kB * T0 * tau_th)
show("MOBILITY full Born formula, 300 K", mu_full, "cm2/Vs")
show("MOBILITY full Born formula, 300 K, atomic units", mu_full / mob_unit, "a.u.")
show("mobility thin sheet, unscreened", mu_thin_bare, "cm2/Vs")
show("mobility finite thickness, unscreened", mu_thick_bare, "cm2/Vs")
show("mobility thin sheet, screened", mu_thin_screened, "cm2/Vs")
show("mobility full, oxide permittivity set to SiC", mu_no_mismatch, "cm2/Vs")
show("mobility, charges 1 nm deep", mu_depth[0], "cm2/Vs")
show("mobility, charges 2 nm deep", mu_depth[1], "cm2/Vs")
show("stress-added negative charge", dN / per_cm2, "cm^-2")
for label, (shift, mob) in zip(("interface", "2 nm deep"), stress):
    print(f"stress {label}: threshold shift {shift:.3f} V, mobility {mob:.1f} cm2/Vs")
show("phase-shift mobility, repulsive charges", mu_repulsive, "cm2/Vs")
show("phase-shift mobility, attractive charges", mu_attractive, "cm2/Vs")
show("Born mobility, anisotropic valleys", mu_aniso, "cm2/Vs")
show("Born mobility, Hartree profile", mu_hartree, "cm2/Vs")
show("Born mobility, Hartree profile with self-image", mu_image, "cm2/Vs")
print(f"mean distance Hartree, with self-image: {np.sum(zg*dens_h)*hz/nm:.3f}, "
      f"{np.sum(zg*dens_i)*hz/nm:.3f} nm")
show("first subband spacing (Hartree)", (levels[1] - levels[0]) * Eh * 1e3, "meV")
print(f"ground-subband share at {T0:.0f} K, {T_hot:.0f} K: "
      f"{ground_fraction(levels, T0):.3f}, {ground_fraction(levels, T_hot):.3f}")
show("Born mobility at 450 K", mobility(charges(T_hot), T_hot), "cm2/Vs")
print(f"roughness height, length: {rough_h/nm:.1f}, {rough_L/nm:.1f} nm")
print(f"phonon deformation potential {deform_eV} eV, elastic constant {elastic_GPa} GPa")
show("mean normal field", F_eff * field_unit, "MV/cm")
show("roughness-limited mobility", mu_rough, "cm2/Vs")
show("acoustic-phonon-limited mobility", mu_ac, "cm2/Vs")
show("mobility with charges, roughness, acoustic phonons", mu_all, "cm2/Vs")
show("oxide field, negative interface charge", F_ox * field_unit, "MV/cm")
print(f"tunnel barrier {barrier_eV} eV, oxide mass {m_ox} m_e, exponent {tunnel:.1f}")
print("OK")
```

Running it gives:

```
permittivities SiC, SiO2, mean: 9.7, 3.9, 6.80
masses in-plane 1, 2, normal: 0.58, 0.31, 0.33 m_e; valleys 3, spins 2
in-plane density-of-states mass: 0.424 m_e
Ns, Ndep, N: 3.00e+12, 2.00e+12, 3.00e+12 cm^-2
temperature 300 K, kT 25.85 meV, oxide 50 nm
b: 1.432 1/nm
mean electron distance 3/b: 2.094 nm
Ns/D0 (degeneracy energy): 5.646 meV
Pi(0)/D0 at 300 K: 0.1962
zero-T sheet screening wavenumber 2 pi D0/kbar: 7.07 1/nm
300 K sheet screening wavenumber: 1.387 1/nm
k at E=kT: 0.5364 1/nm
q for 90-degree scattering at E=kT: 0.7586 1/nm
there P, Fb, F: 0.2794, 0.4753, 0.3565
there Pi/D0, dielectric function: 0.1498, 1.4980
there U bare, screened: 0.4901, 0.3272 eV nm2
scattering time at E=kT: 47.97 fs
k times mean free path at E=kT: 3.768
MOBILITY full Born formula, 300 K: 658.8 cm2/Vs
MOBILITY full Born formula, 300 K, atomic units: 1.549e+04 a.u.
mobility thin sheet, unscreened: 11.23 cm2/Vs
mobility finite thickness, unscreened: 107.3 cm2/Vs
mobility thin sheet, screened: 35.72 cm2/Vs
mobility full, oxide permittivity set to SiC: 1246 cm2/Vs
mobility, charges 1 nm deep: 2992 cm2/Vs
mobility, charges 2 nm deep: 8254 cm2/Vs
stress-added negative charge: 2e+11 cm^-2
stress interface: threshold shift 0.464 V, mobility 617.6 cm2/Vs
stress 2 nm deep: threshold shift 0.445 V, mobility 655.3 cm2/Vs
phase-shift mobility, repulsive charges: 596.7 cm2/Vs
phase-shift mobility, attractive charges: 955.9 cm2/Vs
Born mobility, anisotropic valleys: 679 cm2/Vs
Born mobility, Hartree profile: 745.2 cm2/Vs
Born mobility, Hartree profile with self-image: 802.4 cm2/Vs
mean distance Hartree, with self-image: 1.964, 2.023 nm
first subband spacing (Hartree): 109.1 meV
ground-subband share at 300 K, 450 K: 0.983, 0.931
Born mobility at 450 K: 986.4 cm2/Vs
roughness height, length: 0.3, 2.0 nm
phonon deformation potential 12.0 eV, elastic constant 600.0 GPa
mean normal field: 0.6529 MV/cm
roughness-limited mobility: 1045 cm2/Vs
acoustic-phonon-limited mobility: 1838 cm2/Vs
mobility with charges, roughness, acoustic phonons: 288.7 cm2/Vs
oxide field, negative interface charge: 3.712 MV/cm
tunnel barrier 2.7 eV, oxide mass 0.42 m_e, exponent 52.9
OK
```
